# Fitting Saturation Curves by Eliminating the Plateau Amplitude: a numerical check

```python
# Result under test: the least-squares fit of saturation data
#     y = A * f(k, t),   f = 1 - exp(-k t)
# is reduced to a search over k alone by inserting the best amplitude
#     A*(k) = sum(w f y) / sum(w f f).
# The reduced objective is R(k) = sum w (y - A* f)^2, and its slope is
#     dR/dk = -2 A* G,   G = sum w (y - A* f) g,   g = df/dk = t exp(-k t).
# t: pulse time (s), y: growth per cycle (nm), w: weights, k: rate (1/s),
# A: plateau growth per cycle (nm).
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq, least_squares
from scipy.special import lambertw


def shape(k, t):
    return -np.expm1(-k * t)


def project(k, t, y, w):
    """Best amplitude, reduced objective R and slope sum G at trial rate k."""
    f = shape(k, t)
    amplitude = np.sum(w * f * y) / np.sum(w * f * f)
    r = y - amplitude * f
    return amplitude, np.sum(w * r * r), np.sum(w * r * t * np.exp(-k * t))


def fit(t, y, w=None):
    """Scan k on a logarithmic grid, then solve G = 0 in the best bracket."""
    w = np.ones_like(t) if w is None else w
    nodes = np.geomspace(0.01 / t.max(), 30 / t.min(), 121)
    F = shape(nodes[:, None], t[None, :])
    amp = (F @ (w * y)) / (F**2 @ w)
    R = ((y - amp[:, None] * F) ** 2) @ w
    j = int(np.argmin(R))
    if j == 0 or j == len(nodes) - 1:
        raise ValueError("no finite rate constant inside the scan")
    k = brentq(lambda q: project(q, t, y, w)[2], nodes[j - 1], nodes[j + 1],
               xtol=1e-13 * nodes[j], rtol=1e-13)
    return k, project(k, t, y, w)[0]


def errors(k, A, t, sigma):
    """Linearized standard errors of k and A and their correlation."""
    f, g = shape(k, t), t * np.exp(-k * t)
    ff, gg, fg = f @ f, g @ g, f @ g
    D = ff * gg - fg**2
    return (sigma * np.sqrt(ff / D) / A, sigma * np.sqrt(gg / D),
            -fg / np.sqrt(ff * gg))


def scan_minima(grid, t, y):
    """Values of R on a grid of k and the indices of its interior minima."""
    R = np.array([project(q, t, y, np.ones_like(t))[1] for q in grid])
    inner = (R[1:-1] < R[:-2]) & (R[1:-1] < R[2:])
    return R, np.where(inner)[0] + 1


# ---------- synthetic data: round parameters plus stated offsets ----------
k_true, A_true = 20.0, 0.100
t = np.array([0.01, 0.02, 0.04, 0.06, 0.10, 0.15, 0.20, 0.30])
offsets = np.array([1.2, 1.0, -0.4, 1.5, -1.2, -1.4, 1.0, 0.3]) * 1e-3
y = np.round(A_true * shape(k_true, t) + offsets, 4)
ones = np.ones_like(t)
n = len(t)
k_fit, A_fit = fit(t, y)
R_min = project(k_fit, t, y, ones)[1]
sigma = np.sqrt(R_min / (n - 2))
se_k, se_A, corr = errors(k_fit, A_fit, t, sigma)

# ---------- reduced fit against a direct two-parameter fit ----------
for w in (ones, np.linspace(0.5, 2.0, n)):
    direct = least_squares(
        lambda p: np.sqrt(w) * (10 * y - p[0] * shape(10 * p[1], t)),
        [0.7, 1.0], jac="3-point", xtol=1e-15, ftol=1e-15, gtol=1e-15)
    k_w, A_w = fit(t, y, w)
    assert abs(10 * direct.x[1] / k_w - 1) < 1e-6
    assert abs(direct.x[0] / 10 / A_w - 1) < 1e-6

# ---------- closed form, slope, curvature and limits of R ----------
R_of = lambda q: project(q, t, y, ones)[1]
for q in (7.0, 15.0, 40.0):
    f = shape(q, t)
    A_lin, res, _, _ = np.linalg.lstsq(f[:, None], y, rcond=None)
    assert abs(res[0] / (y @ y - (f @ y)**2 / (f @ f)) - 1) < 1e-8
    a, _, G = project(q, t, y, ones)
    assert abs(A_lin[0] / a - 1) < 1e-10
    h = 1e-4 * q
    slope = (R_of(q + h) - R_of(q - h)) / (2 * h)
    assert abs(slope / (-2 * a * G) - 1) < 1e-5
f, g = shape(k_fit, t), t * np.exp(-k_fit * t)
r = y - A_fit * f
F_kk = 2 * np.sum((A_fit * g)**2 + r * A_fit * t * g)
F_Ak = 2 * np.sum(A_fit * f * g - r * g)
F_AA = 2 * f @ f
h = 0.002 * k_fit
curv = (R_of(k_fit + h) - 2 * R_of(k_fit) + R_of(k_fit - h)) / h**2
assert curv > 0 and abs(curv / (F_kk - F_Ak**2 / F_AA) - 1) < 1e-4
R_line = np.linalg.lstsq(t[:, None], y, rcond=None)[1][0]
R_const = np.sum((y - y.mean())**2)
assert abs(R_of(1e-6 / t.max()) / R_line - 1) < 1e-4
assert abs(R_of(60 / t.min()) / R_const - 1) < 1e-9
assert R_min < min(R_line, R_const)

# ---------- exact data: one minimum for any times and weights ----------
rng = np.random.default_rng(7)
x = np.linspace(0.01, 30, 3000)
assert np.all(np.diff(x / np.expm1(x)) < 0)
for _ in range(200):
    k0 = 10 ** rng.uniform(-1, 2)
    ts = np.sort(10 ** rng.uniform(-1, 1, 5)) / k0
    ws = rng.uniform(0.2, 3, 5)
    for q in np.geomspace(k0 / 30, 30 * k0, 40):
        assert np.sign(project(q, ts, shape(k0, ts), ws)[2]) == np.sign(k0 - q)

# ---------- convex data have no finite best rate ----------
rejected = False
try:
    fit(t, t**2)
except ValueError:
    rejected = True
assert rejected

# ---------- two site populations, sparsely sampled, give two minima --------
def two_sites(s):
    return 0.42 * shape(1.0, s) + 0.58 * shape(1e-4, s)


grid = np.geomspace(1e-6, 3, 701)
t_two = np.array([5.0, 300.0, 1e6])
R_two, minima = scan_minima(grid, t_two, two_sites(t_two))
assert len(minima) == 2
hump = R_two[minima[0]:minima[1]].max()
assert hump > 1.2 * R_two[minima].max()
best = grid[minima[np.argmin(R_two[minima])]]
assert abs(np.log(fit(t_two, two_sites(t_two))[0] / best)) < 0.03
# the same populations sampled densely: the count is reported, not assumed
t_dense = np.geomspace(1e-2, 1e8, 41)
dense_minima = scan_minima(grid, t_dense, two_sites(t_dense))[1]

# ---------- error formulas against repeated noisy fits ----------
sigma_mc = 0.0012
runs = np.array([fit(t, A_true * shape(k_true, t)
                     + sigma_mc * rng.standard_normal(n))
                 for _ in range(4000)])
pred = errors(k_true, A_true, t, sigma_mc)
mc_k, mc_A = runs.std(axis=0, ddof=1)
mc_corr = np.corrcoef(runs.T)[0, 1]
assert abs(mc_k / pred[0] - 1) < 0.06 and abs(mc_A / pred[1] - 1) < 0.06
assert abs(mc_corr - pred[2]) < 0.05

# ---------- saturation time and mixing response ----------
t99 = np.log(100) / k_fit
sol = solve_ivp(lambda s, th: k_fit * (1 - th), (0, t99), [0.0],
                rtol=1e-10, atol=1e-12)
assert abs(sol.y[0, -1] - 0.99) < 1e-7
tau, pulse = 0.02, 0.04
dose = quad(lambda s: 1 - np.exp(-s / tau), 0, pulse)[0]
dose += quad(lambda s: (1 - np.exp(-pulse / tau))
             * np.exp(-(s - pulse) / tau), pulse, pulse + 40 * tau)[0]
assert abs(dose / pulse - 1) < 1e-8

# ---------- reaction probability from the fitted rate ----------
T, p_torr, density = 473.0, 0.01, 3.0          # K, Torr, g/cm3 (rough)
M_precursor, M_oxide = 72.09, 101.96           # g/mol
mass = M_precursor * 1e-3 / const.N_A
pressure = p_torr * const.torr
kT = const.k * T
speed = np.sqrt(kT / (2 * np.pi * mass))       # quarter of mean speed, m/s
flux = pressure / kT * speed                   # impingement, 1/(m2 s)
v0 = np.sqrt(kT / mass)
one_way = quad(lambda u: u * np.exp(-u * u / 2) / np.sqrt(2 * np.pi), 0, 12)[0]
assert abs(one_way * v0 / speed - 1) < 1e-8
sites = A_fit * 1e-9 * density * 1e6 * 2 * const.N_A / M_oxide   # Al per m2
beta = k_fit * sites / flux

# ---------- neglected effects: generate with the effect, refit without ----
diffusivity, gap = 150e-4, 0.01                # m2/s, m (rough)
Da = beta * speed * gap / diffusivity


def transport_coverage(s):
    return 1 - lambertw(Da * np.exp(Da - k_fit * s)).real / Da


sol = solve_ivp(lambda s, th: k_fit * (1 - th) / (1 + Da * (1 - th)),
                (0, t[-1]), [0.0], t_eval=t, rtol=1e-10, atol=1e-12)
assert np.max(np.abs(sol.y[0] - transport_coverage(t))) < 1e-7
dead, parasitic, slow_part, slow_ratio = 0.003, 0.01, 0.15, 0.1
cases = {
    "dead time": A_fit * shape(k_fit, t - dead),
    "parasitic": A_fit * shape(k_fit, t) + parasitic * t,
    "slow sites": A_fit * ((1 - slow_part) * shape(k_fit, t)
                           + slow_part * shape(slow_ratio * k_fit, t)),
    "diffusion": A_fit * transport_coverage(t)}
effects = {}
for name, data in cases.items():
    kb, Ab = fit(t, data)
    misfit = np.sqrt(project(kb, t, data, ones)[1] / n)
    effects[name] = (100 * (kb / k_fit - 1), 100 * (Ab / A_fit - 1), misfit)
    assert kb < k_fit      # data/f rises with t, so the fitted rate must fall

# ---------- output ----------
print(f"generating k = {k_true:.1f} 1/s, A = {A_true:.3f} nm/cycle")
print("t (s), data (nm), fit (nm), residual (pm)")
for a, b, c in zip(t, y, A_fit * shape(k_fit, t)):
    print(f"  {a:.2f}  {b:.4f}  {c:.4f}  {1e3 * (b - c):+.2f}")
print("trial k (1/s), A* (nm), R (1e-6 nm2)")
for q in (5.0, 10.0, 15.0, 20.0, 25.0, 40.0):
    a, R, _ = project(q, t, y, ones)
    print(f"  {q:.0f}  {a:.4f}  {1e6 * R:.2f}")
print(f"R for k->0 (line): {1e6 * R_line:.1f} e-6 nm2")
print(f"R for k->inf (constant): {1e6 * R_const:.1f} e-6 nm2")
print(f"R at minimum: {1e6 * R_min:.3f} e-6 nm2")
print(f"fitted k = {k_fit:.3f} +- {se_k:.3f} 1/s ({100*se_k/k_fit:.2f} %)")
print(f"fitted A = {A_fit:.5f} +- {se_A:.5f} nm ({100*se_A/A_fit:.2f} %)")
print(f"correlation of k and A = {corr:.3f}")
print(f"estimated noise sigma = {1e3 * sigma:.3f} pm")
print(f"99% saturation time = {t99:.4f} +- {t99 * se_k / k_fit:.4f} s")
print(f"repeated fits: {len(runs)} runs, noise {1e3 * sigma_mc:.1f} pm")
print(f"  std k: runs {mc_k:.3f}, formula {pred[0]:.3f} 1/s")
print(f"  std A: runs {1e3*mc_A:.3f}, formula {1e3*pred[1]:.3f} pm")
print(f"  correlation: runs {mc_corr:.3f}, formula {pred[2]:.3f}")
print("two populations (0.42 at rate 1, 0.58 at rate 1e-4), relative units:")
print("  times and data: " + ", ".join(
    f"({a:g}, {b:.4f})" for a, b in zip(t_two, two_sites(t_two))))
for j in minima:
    print(f"  lowest grid node near a minimum: k = {grid[j]:.3g}, R = {R_two[j]:.3f}")
print(f"  highest R between them = {hump:.3f}")
print(f"  minima with {len(t_dense)} dense times: {len(dense_minima)}")
print(f"T = {T:.0f} K, precursor {p_torr} Torr, film {density} g/cm3")
print(f"impingement flux = {flux * 1e-4:.3e} 1/(cm2 s)")
print(f"Al deposited per cycle = {sites * 1e-4:.3e} 1/cm2")
print(f"initial reaction probability = {beta:.2e}")
print(f"D = {diffusivity*1e4:.0f} cm2/s, gap = {gap*100:.0f} cm, Da = {Da:.3f}")
print(f"diffusion time {1e3*gap**2/diffusivity:.1f} ms, 1/k {1e3/k_fit:.1f} ms")
print(f"dead time {1e3*dead:.0f} ms; parasitic growth {parasitic} nm/s")
print(f"slow sites: fraction {slow_part}, rate ratio {slow_ratio}")
print("neglected effect: shift of k (%), of A (%), rms misfit (pm)")
for name, (dk, dA, misfit) in effects.items():
    print(f"  {name}: {dk:+.1f}, {dA:+.1f}, {1e3 * misfit:.2f}")
print("ALL CHECKS PASSED")
```

Printed output:

```
generating k = 20.0 1/s, A = 0.100 nm/cycle
t (s), data (nm), fit (nm), residual (pm)
  0.01  0.0193  0.0183  +0.96
  0.02  0.0340  0.0333  +0.70
  0.04  0.0547  0.0555  -0.79
  0.06  0.0714  0.0703  +1.14
  0.10  0.0853  0.0867  -1.36
  0.15  0.0936  0.0950  -1.40
  0.20  0.0992  0.0980  +1.18
  0.30  0.1001  0.0995  +0.59
trial k (1/s), A* (nm), R (1e-6 nm2)
  5  0.1654  3168.44
  10  0.1216  1035.40
  15  0.1074  209.62
  20  0.1001  9.41
  25  0.0954  102.20
  40  0.0874  924.57
R for k->0 (line): 7670.5 e-6 nm2
R for k->inf (constant): 6651.5 e-6 nm2
R at minimum: 8.871 e-6 nm2
fitted k = 20.316 +- 0.520 1/s (2.56 %)
fitted A = 0.09974 +- 0.00081 nm (0.81 %)
correlation of k and A = -0.710
estimated noise sigma = 1.216 pm
99% saturation time = 0.2267 +- 0.0058 s
repeated fits: 4000 runs, noise 1.2 pm
  std k: runs 0.507, formula 0.505 1/s
  std A: runs 0.812, formula 0.804 pm
  correlation: runs -0.716, formula -0.714
two populations (0.42 at rate 1, 0.58 at rate 1e-4), relative units:
  times and data: (5, 0.4175), (300, 0.4371), (1e+06, 1.0000)
  lowest grid node near a minimum: k = 0.00201, R = 0.166
  lowest grid node near a minimum: k = 0.173, R = 0.158
  highest R between them = 0.288
  minima with 41 dense times: 1
T = 473 K, precursor 0.01 Torr, film 3.0 g/cm3
impingement flux = 1.902e+18 1/(cm2 s)
Al deposited per cycle = 3.535e+14 1/cm2
initial reaction probability = 3.77e-03
D = 150 cm2/s, gap = 1 cm, Da = 0.234
diffusion time 6.7 ms, 1/k 49.2 ms
dead time 3 ms; parasitic growth 0.01 nm/s
slow sites: fraction 0.15, rate ratio 0.1
neglected effect: shift of k (%), of A (%), rms misfit (pm)
  dead time: -10.2, +1.1, 1.60
  parasitic: -3.0, +2.5, 0.30
  slow sites: -7.2, -9.0, 0.52
  diffusion: -14.8, +1.1, 0.61
ALL CHECKS PASSED
```
